# Choosing the time-step tolerance for implicit carrier and trap kinetics: test program

```python
"""
Result under test: backward Euler with Newton iteration for trap kinetics
    dn/dt = -Un,  dp/dt = -Up,  dw/dt = Un - Up,
    Un = cn*(n*(N-w) - n1*w),  Up = cp*(p*w - p1*(N-w)),
keeps n - p + w constant, has for any step a solution with 0 <= w <= N and
n, p >= 0 (Newton iteration may need a shorter step to reach it),
contracts L1 distances, and relaxes to the detailed-balance equilibrium.
n, p: electron and hole densities; w = N*f: trapped electrons; N: trap density;
cn, cp: capture coefficients; n1, p1: emission densities with n1*p1 = ni^2.
Densities are in cm^-3, times in s, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = sc.physical_constants["Bohr radius"][0] * 100
KB = sc.k / sc.e

# Rough typical values for n-type silicon with one deep acceptor level
temperature, gap, depth = 300.0, 1.12, 0.55
mass_n = mass_p = 1.1
donors, traps, pulse = 1e15, 2e13, 1e16
sigma_n, sigma_p, speed = 1.0, 100.0, 2e7      # angstrom^2, angstrom^2, cm/s
cn, cp = sigma_n * 1e-16 * speed, sigma_p * 1e-16 * speed
kT = KB * temperature


def band_density(T, mass):
    return 2 * (mass * KB * T / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3


def equilibrium(T):
    """Fermi level (from the band edge) by neutrality; no rate constants used."""
    e = KB * T
    nc, nv = band_density(T, mass_n), band_density(T, mass_p)

    def excess(mu):
        return (nc * np.exp(mu / e) - nv * np.exp((-gap - mu) / e)
                + traps / (1 + np.exp((-depth - mu) / e)) - donors)
    mu = brentq(excess, -gap, 0.0, xtol=1e-15, rtol=1e-15)
    empty = 1 / (1 + np.exp((mu + depth) / e))
    return mu, nc * np.exp(mu / e), nv * np.exp((-gap - mu) / e), empty


Nc, Nv = band_density(temperature, mass_n), band_density(temperature, mass_p)
ni2 = Nc * Nv * np.exp(-gap / kT)
n1 = Nc * np.exp(-depth / kT)
p1 = ni2 / n1
mu0, n0, p0, empty0 = equilibrium(temperature)
rest = np.array([n0, p0, traps * (1 - empty0)])
start = rest + np.array([pulse, pulse, 0.0])
signs = np.array([1.0, -1.0, 1.0])


def net_captures(y):
    n, p, w = y
    return cn * (n * (traps - w) - n1 * w), cp * (p * w - p1 * (traps - w))


def rates(y):
    un, up = net_captures(y)
    return np.array([-un, -up, un - up])


def jacobian(y):
    n, p, w = y
    a, b = cn * (traps - w), cn * (n + n1)
    c, d = cp * w, cp * (p + p1)
    return np.array([[-a, 0, b], [0, -c, -d], [a, -c, -b - d]])


def l1(v):
    return float(np.abs(v).sum())


def newton(base, h, guess):
    """Solve y = base + h*rates(y); None if not converged."""
    y = guess.copy()
    for _ in range(15):
        residual = y - base - h * rates(y)
        delta = np.linalg.solve(np.eye(3) - h * jacobian(y), -residual)
        y = y + delta
        if l1(delta) <= 1e-13 * l1(y):
            return y
    return None


def euler_step(y, h):
    new = newton(y, h, y)
    if new is None or new.min() < 0 or new[2] > traps:
        return None
    return new


def scalar_step(y, h):
    """The same implicit step from one bracketed scalar equation for w."""
    n, p, w = y

    def n_new(x):
        return (n + h * cn * n1 * x) / (1 + h * cn * (traps - x))

    def p_new(x):
        return (p + h * cp * p1 * (traps - x)) / (1 + h * cp * x)

    def balance(x):
        return (x - w) + (n_new(x) - n) - (p_new(x) - p)
    assert balance(0.0) <= 0 <= balance(traps)
    x = brentq(balance, 0.0, traps, xtol=1e-3, rtol=1e-15)
    return np.array([n_new(x), p_new(x), x])


def integrate(stops, tolerance):
    y, t, step, budget = start.copy(), 0.0, 1e-12, 0.0
    out = dict(states=[], budget=[], steps=0, rejected=0, explicit=0.0,
               fmin=1.0, fmax=0.0, low=np.inf, drift=0.0, rise=0.0, sample=[])
    charge = signs @ start
    for stop in stops:
        while t < stop:
            h = min(step, stop - t)
            coarse, half = euler_step(y, h), euler_step(y, h / 2)
            fine = None if half is None else euler_step(half, h / 2)
            if coarse is None or fine is None:
                step = h / 2
                out["rejected"] += 1
                continue
            gap_l1 = l1(fine - coarse)
            ratio = tolerance / max(gap_l1, 1e-3 * tolerance)
            factor = min(3.0, max(0.2, 0.9 * np.sqrt(ratio)))
            if gap_l1 > tolerance:
                step = h * factor
                out["rejected"] += 1
                continue
            fastest = np.abs(np.linalg.eigvals(jacobian(y))).max()
            out["explicit"] += h * fastest / 2
            if out["steps"] % 50 == 0:
                out["sample"].append((half, h / 2, fine))
            out["rise"] = max(out["rise"], l1(fine - rest) - l1(y - rest))
            t = stop if h == stop - t else t + h
            step = h * factor if h == step else max(step, h * factor)
            y, budget = fine, budget + gap_l1
            out["steps"] += 1
            out["fmin"] = min(out["fmin"], y[2] / traps)
            out["fmax"] = max(out["fmax"], y[2] / traps)
            out["low"] = min(out["low"], y[0], y[1])
            out["drift"] = max(out["drift"], abs(signs @ y - charge))
        out["states"].append(y.copy())
        out["budget"].append(budget)
    return out


# Band density against quadrature of the density of states with Fermi filling
kT_au = kT / HARTREE
eta = np.log(start[0] / Nc)
integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60,
                epsabs=0, epsrel=1e-10, limit=200)[0]
n_quad = (2 * mass_n * kT_au)**1.5 / (2 * np.pi**2) * integral / BOHR_CM**3
degeneracy = 1 - n_quad / start[0]
assert abs(degeneracy - start[0] / Nc / 2**1.5) < 1e-6

# Structure of the Newton matrix and contraction, on random states and steps
rng = np.random.default_rng(7)


def random_state():
    return np.array([10**rng.uniform(12, 17), 10**rng.uniform(12, 17),
                     traps * rng.uniform(0, 1)])


worst_contraction = 0.0
for _ in range(200):
    y, other = random_state(), random_state()
    J = jacobian(y)
    numeric = np.column_stack([(rates(y + s) - rates(y - s)) / 2e14
                               for s in 1e14 * np.eye(3)])
    assert np.abs(numeric - J).max() < 1e-8 * np.abs(J).max()
    eig = np.linalg.eigvals(J)
    size = np.abs(eig).max()
    assert np.abs(eig.imag).max() < 1e-6 * size and eig.real.max() < 1e-8 * size
    h = 10**rng.uniform(-12, -3)
    M = signs[:, None] * np.linalg.inv(np.eye(3) - h * J) * signs
    assert M.min() > -1e-6 and np.abs(M.sum(axis=0) - 1).max() < 1e-6
    h = 10**rng.uniform(-12, 0)
    quotient = l1(scalar_step(y, h) - scalar_step(other, h)) / l1(y - other)
    worst_contraction = max(worst_contraction, quotient)
assert worst_contraction <= 1 + 1e-6     # slack: rounding of w close to N

# One large step after the pulse: Newton residuals and competing schemes
h_test = 2e-9
target = scalar_step(start, h_test)
y = start.copy()
residuals = []
for _ in range(4):
    r = y - start - h_test * rates(y)
    residuals.append(l1(r))
    assert l1(y - target) <= l1(r) + 100          # slack: rounding of 1e16
    delta = np.linalg.solve(np.eye(3) - h_test * jacobian(y), -r)
    y = y + delta
    after = l1(y - start - h_test * rates(y))
    assert after <= 0.5 * h_test * max(cn, cp) * l1(delta)**2 + 100
f_implicit = y[2] / traps
f_explicit = (start + h_test * rates(start))[2] / traps
half_base = start + h_test / 2 * rates(start)
trapezoid = newton(half_base, h_test / 2, start)
assert trapezoid is not None
f_trapezoid = trapezoid[2] / traps
assert 0 < f_implicit < 1 and f_explicit < 0 and f_trapezoid < 0

# Independent reference: elementary flows and a high-order integrator
emit_n = cn * Nc * np.exp(-depth / kT)
emit_p = cp * Nv * np.exp(-(gap - depth) / kT)


def elementary(t, y):
    n, p, filled = y
    vacant = traps - filled
    to_trap, to_band = cn * n * vacant, emit_n * filled
    hole_in, hole_out = cp * p * filled, emit_p * vacant
    return [to_band - to_trap, hole_out - hole_in,
            to_trap - to_band - hole_in + hole_out]


stops = [1e-10, 1e-9, 1e-8, 1e-6, 1e-5, 3e-5, 6e-5, 6.2e-5, 6.6e-5, 6.7e-5, 1e-3]
solution = solve_ivp(elementary, (0, stops[-1]), start, method="Radau",
                     t_eval=stops, rtol=1e-9, atol=1e3, first_step=1e-13)
assert solution.success
reference = solution.y.T

# Local error against its estimate for one decaying exponential, any step size
z = np.logspace(-2, 3, 2000)
true_local = (1 + z / 2)**-2 - np.exp(-z)
estimate = 1 / (1 + z) - (1 + z / 2)**-2
worst_ratio = (true_local / estimate).max()
assert worst_ratio < 1.5

runs, errors = [], []
for relative in (1e-4, 1e-5, 1e-6):
    run = integrate(stops, relative * pulse)
    gaps = [l1(a - b) for a, b in zip(run["states"], reference)]
    assert all(g <= 1.5 * b for g, b in zip(gaps, run["budget"]))
    assert run["fmin"] >= 0 and run["fmax"] <= 1 and run["low"] > 0
    assert run["drift"] < 1e-10 * pulse           # accumulated rounding only
    assert run["rise"] < 1e-11 * pulse            # accumulated rounding only
    for before, h, after in run["sample"]:
        assert l1(scalar_step(before, h) - after) < 1e-9 * pulse
    last = run["states"][-1]
    assert abs(last[0] / n0 - 1) < 1e-9 and abs(last[1] / p0 - 1) < 1e-6
    assert abs((1 - last[2] / traps) / empty0 - 1) < 1e-6
    runs.append((relative, run))
    errors.append(max(gaps) / pulse)
for big, small in zip(errors, errors[1:]):
    assert 2.2 < big / small < 4.5                # square root of ten expected
main = runs[-1][1]

# Quasi-steady decay law and final refilling rate, both against the reference
tau_n, tau_p = 1 / (cn * traps), 1 / (cp * traps)
law = []
for i in (4, 5, 6):
    n, p, _ = reference[i]
    law.append(tau_n * np.log(start[0] / n) + tau_p * np.log(start[1] / p))
    assert abs(law[-1] / stops[i] - 1) < 0.01
eigen = np.sort(-np.linalg.eigvals(jacobian(rest)).real)
missing = rest[2] - reference[[8, 9], 2]
refill = np.log(missing[0] / missing[1]) / (stops[9] - stops[8])
assert abs(refill / eigen[1] - 1) < 0.03

# Sizes of neglected effects, with rough typical coefficients for silicon.
# Coulomb enhancement, left out here, raises the Auger share to about 0.5 %.
# The second level is counted at high injection, as if it had its own traps.
slow = cn * traps
auger = 4e-31 * start[0]**2 / slow
radiative = 5e-15 * start[0] / slow
surface = 2 * 10.0 / 0.03 / slow
second_level = traps / (1 / 2e-7 + 1 / 2e-8) / slow
donor_filled = 2 * start[0] / Nc * np.exp(0.045 / kT)
diffusion = 0.03**2 / (np.pi**2 * 18.0)
hot = equilibrium(400.0)

print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV, gap = {gap} eV, depth = {depth} eV")
print(f"density-of-states masses = {mass_n}, {mass_p} electron masses")
print(f"donors = {donors:.1e}, traps = {traps:.1e}, pulse = {pulse:.1e} cm^-3")
print(f"cross sections = {sigma_n}, {sigma_p} angstrom^2; speed = {speed:.1e} cm/s")
print(f"cn = {cn:.2e}, cp = {cp:.2e} cm^3/s")
print(f"Nc = {Nc:.4e}, ni = {np.sqrt(ni2):.4e} cm^-3")
print(f"n1 = {n1:.4e}, p1 = {p1:.4e} cm^-3")
print(f"Fermi level = {mu0:.5f} eV from conduction edge")
print(f"equilibrium n = {n0:.6e}, p = {p0:.6e} cm^-3")
print(f"equilibrium n = {n0 * 1e-24:.4e} angstrom^-3")
print(f"equilibrium empty trap fraction = {empty0:.6e}")
print(f"1/(cn N) = {tau_n * 1e6:.3f} us, 1/(cp N) = {tau_p * 1e6:.3f} us")
print(f"equilibrium decay rates = {eigen[1]:.4e}, {eigen[2]:.4e} 1/s")
print(f"largest L1 contraction quotient, random pairs = {worst_contraction:.6f}")
print(f"test step = {h_test * 1e9:.1f} ns; Newton residuals (cm^-3):")
print("  " + ", ".join(f"{r:.2e}" for r in residuals))
print(f"f after it: backward Euler {f_implicit:.4f}, explicit {f_explicit:.4f}")
print(f"f after it: trapezoidal rule {f_trapezoid:.4f}")
print(f"largest true/estimated local error, exponential = {worst_ratio:.3f}")
print("tolerance/pulse, steps, rejected, max error/pulse, 1.5*budget/pulse")
for (relative, run), error in zip(runs, errors):
    print(f"  {relative:.0e} {run['steps']:6d} {run['rejected']:4d} {error:.3e}"
          f" {1.5 * run['budget'][-1] / pulse:.3e}")
print(f"explicit Euler, least number of stable steps = {main['explicit']:.0f}")
print("finest run: t(us), n, p, f; reference p, f, Un/Up (cm^-3)")
for t, y, ref in list(zip(stops, main["states"], reference))[:-1]:
    un, up = net_captures(ref)
    print(f"  {t * 1e6:8.4f} {y[0]:.4e} {y[1]:.3e} {y[2] / traps:.5f};"
          f" {ref[1]:.3e} {ref[2] / traps:.5f} {un / up:.3e}")
print(f"smallest and largest f = {main['fmin']:.6f}, {main['fmax']:.6f}")
print(f"largest charge drift = {main['drift']:.1f} cm^-3")
last = main["states"][-1]
print(f"at {stops[-1] * 1e3:.0f} ms: n = {last[0]:.6e}, p = {last[1]:.6e} cm^-3")
print(f"at {stops[-1] * 1e3:.0f} ms: np/ni^2 - 1 = {last[0] * last[1] / ni2 - 1:.1e}")
print(f"at {stops[-1] * 1e3:.0f} ms: empty fraction = {1 - last[2] / traps:.6e}")
print("decay-law times for 10, 30, 60 us = "
      + ", ".join(f"{x * 1e6:.3f}" for x in law) + " us")
print(f"refilling rate, 66 to 67 us = {refill:.4e} 1/s")
print(f"neglected rates / (cn N): unenhanced Auger {auger:.2e}, radiative {radiative:.2e}")
print(f"  surface (10 cm/s, 300 um wafer) {surface:.2e}")
print(f"  second level (10 and 100 angstrom^2) {second_level:.2f}")
print(f"degeneracy correction to n = {degeneracy:.2e}")
print(f"donor occupation (0.045 eV) = {donor_filled:.2e}")
print(f"traps emptied during a 1 ps pulse, at most = {cp * pulse * 1e-12:.2e}")
print(f"slowest diffusion mode (300 um, 18 cm^2/s): time constant = {diffusion * 1e6:.2f} us")
print(f"level shift for degeneracy factor 4 = {kT * np.log(4):.4f} eV")
print(f"at 400 K: p = {hot[2]:.3e} cm^-3, empty fraction = {hot[3]:.3e}")
print("all good")
```

It prints:

```
T = 300 K, kT = 0.02585 eV, gap = 1.12 eV, depth = 0.55 eV
density-of-states masses = 1.1, 1.1 electron masses
donors = 1.0e+15, traps = 2.0e+13, pulse = 1.0e+16 cm^-3
cross sections = 1.0, 100.0 angstrom^2; speed = 2.0e+07 cm/s
cn = 2.00e-09, cp = 2.00e-07 cm^3/s
Nc = 2.8951e+19, ni = 1.1326e+10 cm^-3
n1 = 1.6675e+10, p1 = 7.6928e+09 cm^-3
Fermi level = -0.26611 eV from conduction edge
equilibrium n = 9.800003e+14, p = 1.308953e+05 cm^-3
equilibrium n = 9.8000e-10 angstrom^-3
equilibrium empty trap fraction = 1.701508e-05
1/(cn N) = 25.000 us, 1/(cp N) = 0.250 us
equilibrium decay rates = 1.9586e+06, 4.0029e+06 1/s
largest L1 contraction quotient, random pairs = 1.000000
test step = 2.0 ns; Newton residuals (cm^-3):
  1.60e+14, 2.09e+11, 3.60e+05, 1.54e+00
f after it: backward Euler 0.2072, explicit -2.9999
f after it: trapezoidal rule -0.3242
largest true/estimated local error, exponential = 1.408
tolerance/pulse, steps, rejected, max error/pulse, 1.5*budget/pulse
  1e-04    152    4 3.269e-03 1.499e-02
  1e-05    437    0 1.038e-03 4.950e-03
  1e-06   1349    0 3.291e-04 1.598e-03
explicit Euler, least number of stable steps = 21379
finest run: t(us), n, p, f; reference p, f, Un/Up (cm^-3)
    0.0001 1.0980e+16 9.996e+15 0.82005; 9.996e+15 0.81894 2.428e-03
    0.0010 1.0980e+16 9.983e+15 0.14534; 9.983e+15 0.14213 6.639e-02
    0.0100 1.0976e+16 9.976e+15 0.01088; 9.976e+15 0.01088 1.000e+00
    1.0000 1.0554e+16 9.555e+15 0.01093; 9.554e+15 0.01093 1.000e+00
   10.0000 7.3941e+15 6.394e+15 0.01143; 6.393e+15 0.01143 1.000e+00
   30.0000 3.3569e+15 2.357e+15 0.01404; 2.356e+15 0.01405 1.000e+00
   60.0000 1.0510e+15 5.415e+13 0.15706; 5.291e+13 0.15971 1.045e+00
   62.0000 9.9401e+14 4.958e+12 0.54749; 4.489e+12 0.56273 1.722e+00
   66.0000 9.8002e+14 2.456e+07 0.99924; 8.360e+06 0.99957 8.150e+02
   67.0000 9.8000e+14 3.352e+06 0.99983; 1.054e+06 0.99992 1.227e+03
smallest and largest f = 0.010884, 0.999983
largest charge drift = 22.2 cm^-3
at 1 ms: n = 9.800003e+14, p = 1.308953e+05 cm^-3
at 1 ms: np/ni^2 - 1 = 2.4e-15
at 1 ms: empty fraction = 1.701508e-05
decay-law times for 10, 30, 60 us = 10.000, 30.000, 59.999 us
refilling rate, 66 to 67 us = 1.9582e+06 1/s
neglected rates / (cn N): unenhanced Auger 1.21e-03, radiative 1.37e-03
  surface (10 cm/s, 300 um wafer) 1.67e-02
  second level (10 and 100 angstrom^2) 9.09
degeneracy correction to n = 1.34e-04
donor occupation (0.045 eV) = 4.32e-03
traps emptied during a 1 ps pulse, at most = 2.00e-03
slowest diffusion mode (300 um, 18 cm^2/s): time constant = 5.07 us
level shift for degeneracy factor 4 = 0.0358 eV
at 400 K: p = 1.568e+10 cm^-3, empty fraction = 5.318e-03
all good
```
